# Mass and permittivity from the density matrix of an electron pair

## Model and data

I take two electrons in a model semiconductor with an isotropic parabolic band of mass $m^*$ and a constant relative permittivity $\varepsilon$, both unknown. I treat the electrons as distinguishable and separate off the centre of mass, leaving a relative coordinate $\mathbf r$ with reduced mass $m^*/2$. With $\beta=1/k_BT$ I define

$$\ell=\hbar\sqrt{\beta/m^*},\qquad \xi=\frac{e^2\beta}{4\pi\varepsilon_0\varepsilon\ell}.$$

With lengths in units of $\ell$, $\beta H=-\nabla^2+\xi/r$. I write $\rho(\mathbf r,\mathbf r';t)=\langle\mathbf r|e^{-t\beta H}|\mathbf r'\rangle$, so that $P=(4\pi)^{3/2}\rho(\mathbf r,\mathbf r';1)$ is the density matrix divided by the diagonal element of a free pair.

The data below are made for this exercise and rounded to two figures. They refer to $T$ = 300 K and a separation vector of physical length $R$ = 5 nm, both taken as error-free. I assign each entry an independent relative standard error $\sigma$ = 3 %.

| Element | End points | Value |
|---|---|---|
| $P_1$ | both at contact | 0.084 |
| $P_2$ | $\mathbf R$ and $-\mathbf R$ | 0.020 |
| $P_3$ | both at $\mathbf R$ | 0.41 |

I infer $m^*$ and $\varepsilon$ from $P_1$ and $P_2$, and keep $P_3$ as a check.

## Reduction to the s wave

Let $\rho_0(x,y;t)$ be the kernel of $\exp[-t(-\partial_x^2+\xi/x)]$ on the half-line, with measure $dx$ and vanishing at the origin. Put $z=r+r'$, $s=|\mathbf r-\mathbf r'|$, $x=(z+s)/2$, $y=(z-s)/2$ and $f(z,s;t)=\rho_0(x,y;t)$. With subscripts on $f$ and $F$ denoting derivatives, I claim that $\rho$ equals

$$F=-\frac{f_s}{2\pi s}.\tag{1}$$

The kernel obeys the radial Bloch equation in both $x$ and $y$. With $D=z^2-s^2$, their mean and difference give

$$f_t=f_{zz}+f_{ss}-\frac{2\xi z}{D}f,\qquad f_{zs}=-\frac{\xi s}{D}f.$$

The second relation says $DF_z=\xi f/2\pi$. Differentiating this in $s$, and applying $-(2\pi s)^{-1}\partial_s$ to the first relation, I get

$$2F_z-\frac Ds F_{zs}=\xi F,\qquad F_t=F_{zz}+F_{ss}+\frac2sF_s+\frac{2z}{s}F_{zs}.$$

At fixed $\mathbf r'$ the chain rule gives

$$\nabla^2F=F_{zz}+F_{ss}+\frac2sF_s+\frac{2z}{s}F_{zs}+\frac1r\Big(2F_z-\frac DsF_{zs}\Big).$$

Hence $F_t=\nabla^2F-\xi F/r$, the three-dimensional Bloch equation. $F$ is finite at $s=0$, because $f$ is even in $s$, and at $r=0$, because $\rho_0$ has a finite slope at the origin. As $t\to0$, $f$ approaches the free kernel $(4\pi t)^{-1/2}(e^{-s^2/4t}-e^{-z^2/4t})$, which (1) maps to $(4\pi t)^{-3/2}e^{-s^2/4t}\to\delta(\mathbf r-\mathbf r')$. Thus $F=\rho$.

For a pure $1/r$ potential, the one-dimensional squaring

$$\rho_0(x,y;2t)=\int_0^\infty\rho_0(x,v;t)\,\rho_0(v,y;t)\,dv$$

therefore supplies the full three-dimensional matrix through (1).

## Forward model

The repulsive pair has no bound states. Its regular Coulomb functions of energy $k^2$, with $\varphi(0)=0$ and $\varphi'(0)=1$, are

$$\varphi(x)=x\,e^{-ikx}\,{}_1F_1\!\left(1-\frac{i\xi}{2k};2;2ikx\right).$$

Normalising them with the Gamow factor gives

$$\rho_0(x,y;1)=2\xi\int_0^\infty\frac{k\,e^{-k^2}}{e^{\pi\xi/k}-1}\,\varphi(x)\varphi(y)\,dk.$$

Since $\partial_s=(\partial_x-\partial_y)/2$, equation (1) becomes

$$P=\int_0^\infty w\,\frac{\varphi(x)\varphi'(y)-\varphi'(x)\varphi(y)}{x-y}\,dk,\qquad w=\frac{4\sqrt\pi\,\xi k\,e^{-k^2}}{e^{\pi\xi/k}-1}.$$

Let $X=2R/\ell$. Opposite end points have $x=X$ and $y=0$; contact is their limit $X\to0$; the diagonal is the limit $x,y\to X/2$. So

$$P_1=\int_0^\infty w\,dk,\qquad P_2=\int_0^\infty w\,\frac{\varphi(X)}{X}\,dk,$$

$$P_3=\int_0^\infty w\left[\varphi'^2+\Big(k^2-\frac\xi x\Big)\varphi^2\right]_{x=X/2}dk.$$

## Inversion

At every $k$ the weight $w$ decreases with $\xi$, so $P_1$ falls monotonically from 1 to 0 and fixes $\xi$ uniquely. I find $\xi$ = 1.48. At this coupling, Newton iteration on $\ln P_2$ from $X=3$ gives $X$ = 3.20, or $\ell$ = 3.13 nm. The definitions of $\ell$ and $\xi$ then yield the parameters:

$$m^*=\frac{\hbar^2\beta X^2}{4R^2},\qquad \varepsilon=\frac{e^2\beta X}{8\pi\varepsilon_0\xi R}.\tag{2}$$

## Propagation of errors

I work to first order in the data errors $\delta_i=\delta\ln P_i$:

$$\delta_1=a\,\delta\ln\xi,\qquad \delta_2=b\,\delta\ln\xi+c\,\delta\ln X.$$

Central differences at the solution give the logarithmic derivatives $a$ = −2.35, $b$ = −1.31 and $c$ = −4.55. The determinant $ac$ is nonzero, so the solution is locally unique. From (2), $\delta\ln m^*=2\,\delta\ln X$ and $\delta\ln\varepsilon=\delta\ln X-\delta\ln\xi$, whence

$$\delta\ln m^*=\frac2c\Big(\delta_2-\frac ba\delta_1\Big),\qquad \delta\ln\varepsilon=\frac{\delta_2}{c}-\Big(1+\frac bc\Big)\frac{\delta_1}{a}.$$

For independent errors,

$$\frac{\sigma_m}{m^*}=\frac{2\sigma}{|c|}\sqrt{1+\frac{b^2}{a^2}},\qquad \frac{\sigma_\varepsilon}{\varepsilon}=\sigma\sqrt{\frac1{c^2}+\frac{(1+b/c)^2}{a^2}},$$

$$\operatorname{cov}(\ln m^*,\ln\varepsilon)=\frac{2\sigma^2}{c}\left[\frac1c+\frac b{a^2}\Big(1+\frac bc\Big)\right].$$

My result for the model is $m^*/m_e$ = 0.301 ± 0.005 and $\varepsilon$ = 12.03 ± 0.21, with correlation coefficient 0.78.

## Check on the unused datum

The inferred parameters predict $P_3$ = 0.411. Its logarithmic derivatives with respect to $\xi$ and $X$ are $p$ = −0.866 and $q$ = 0.774, so the prediction carries the error

$$\delta\ln P_3^{\rm pred}=\Big(p-\frac{qb}{c}\Big)\frac{\delta_1}{a}+\frac qc\,\delta_2.$$

Its relative standard error is 1.5 %, and adding the datum's own error in quadrature gives 3.3 %. The logarithm of the ratio of prediction to datum has magnitude 0.20 %, within that error.

I generated the table from the assumed values $m^*/m_e$ = 0.3 and $\varepsilon$ = 12. The inversion of the rounded data recovers each within one standard error.